# Relaxation and Pair Correlation in Koopmans Ionization and Attachment Energies: a program that tests the result

```python
"""
Result under test: at second order, with canonical Hartree-Fock orbitals,
    IP = -eps_k - R - G + L      (electron removed from occupied level k)
    EA = -eps_c + R + G - L      (electron added to virtual level c)
R: orbital relaxation of the charged species
G: pair correlation present only in the charged species
L: pair correlation of the neutral species that is lost
All three are positive for levels close enough to the gap.
A four-site chain tests the formulas against diagonalization; the AlN
molecule is the worked example. Chain energies are in eV, molecular
energies are in hartree internally and printed in eV.
"""
import numpy as np
from scipy.constants import physical_constants
from pyscf import gto, scf, cc, mp

EV = physical_constants["Hartree energy in eV"][0]


def couplings(p, coef, spin, eri):
    """Antisymmetrized integrals <p q || r s> for one fixed spin orbital p."""
    half = np.einsum("u,uvwx->vwx", coef[:, p], eri)
    m = np.einsum("vwx,vr,wq,xs->rqs", half, coef, coef, coef, optimize=True)
    m = m * ((spin[:, None, None] == spin[p])
             & (spin[None, :, None] == spin[None, None, :]))
    return m.transpose(1, 0, 2) - m.transpose(1, 2, 0)


def split_terms(p, w, eps, occ, vir):
    """Return R, G, L, each counted positive when it acts as named above."""
    two_particle = 0.5 * w[np.ix_(occ, vir, vir)]**2 / (
        eps[p] + eps[occ][:, None, None] - eps[vir][:, None] - eps[vir])
    two_hole = 0.5 * w[np.ix_(vir, occ, occ)]**2 / (
        eps[p] + eps[vir][:, None, None] - eps[occ][:, None] - eps[occ])
    if p in occ:
        own, same, other, sign = occ, two_hole, two_particle, 1.0
    else:
        own, same, other, sign = vir, two_particle, two_hole, -1.0
    hit = own == p
    mask = hit[:, None] | hit[None, :]
    return np.array([sign * same[:, mask].sum(),
                     sign * same[:, ~mask].sum(),
                     -sign * other.sum()])


# ---------- four-site chain: tests against the definition ----------
SITES, HOP, U = 4, 2.5, 6.0
dist = np.abs(np.subtract.outer(np.arange(SITES), np.arange(SITES)))
v = U / (1.0 + dist)


def chain(site_energy):
    """Restricted Hartree-Fock for four electrons on the chain."""
    h = np.diag(np.array(site_energy) - U / 2 - (v.sum(axis=1) - U))
    h = h - HOP * (dist == 1)
    dens = np.eye(SITES)
    for _ in range(600):
        fock = h + np.diag(v @ np.diag(dens)) - 0.5 * v * dens
        eps, c = np.linalg.eigh(fock)
        dens = 0.5 * dens + 0.5 * (2 * c[:, :2] @ c[:, :2].T)
    fock = h + np.diag(v @ np.diag(dens)) - 0.5 * v * dens
    eps, c = np.linalg.eigh(fock)
    return h, fock, eps, c


def chain_terms(eps, c):
    eri = np.zeros((SITES,) * 4)
    for i in range(SITES):
        for j in range(SITES):
            eri[i, i, j, j] = v[i, j]
    coef, e2 = np.hstack([c, c]), np.hstack([eps, eps])
    spin = np.repeat([0, 1], SITES)
    occ, vir = np.array([0, 1, 4, 5]), np.array([2, 3, 6, 7])
    hole, particle = 5, 2          # highest occupied beta, lowest virtual alpha
    return [split_terms(p, couplings(p, coef, spin, eri), e2, occ, vir)
            for p in (hole, particle)]


h, fock, eps_m, c_m = chain([0.0, 1.0, 0.5, -0.7])
removal, attachment = chain_terms(eps_m, c_m)

# Fock-space operators; spin orbital number = spin * SITES + site
lower, parity = np.array([[0.0, 1.0], [0.0, 0.0]]), np.diag([1.0, -1.0])
ops = []
for m in range(2 * SITES):
    op = np.eye(1)
    for q in range(2 * SITES):
        op = np.kron(op, parity if q < m else lower if q == m else np.eye(2))
    ops.append(op)


def one_body(mat):
    total = np.zeros_like(ops[0])
    for s in (0, SITES):
        for i in range(SITES):
            for j in range(SITES):
                if abs(mat[i, j]) > 1e-14:
                    total += mat[i, j] * ops[s + i].T @ ops[s + j]
    return total


number = np.array([np.diag(o.T @ o) for o in ops])
site_n = number[:SITES] + number[SITES:]
repulsion = 0.5 * np.einsum("ix,ij,jx->x", site_n, v, site_n)
repulsion -= 0.5 * U * site_n.sum(axis=0)
h_full = one_body(h) + np.diag(repulsion)
h_zero = one_body(fock)


def exact_energy(lam, na, nb):
    pick = np.where((np.rint(number[:SITES].sum(axis=0)) == na)
                    & (np.rint(number[SITES:].sum(axis=0)) == nb))[0]
    mat = h_zero + lam * (h_full - h_zero)
    return np.linalg.eigvalsh(mat[np.ix_(pick, pick)])[0]


def relaxed_energy(lam, na, nb):
    """Unrestricted Hartree-Fock energy with the perturbation scaled by lam."""
    dens = [c_m[:, :n] @ c_m[:, :n].T for n in (na, nb)]
    base = (1 - lam) * fock + lam * h
    for _ in range(40):
        pot = np.diag(v @ np.diag(dens[0] + dens[1]))
        new = []
        for d, n in zip(dens, (na, nb)):
            orb = np.linalg.eigh(base + lam * (pot - v * d))[1][:, :n]
            new.append(orb @ orb.T)
        dens = new
    n_site = np.diag(dens[0] + dens[1])
    two = n_site @ v @ n_site - sum((v * d * d).sum() for d in dens)
    return sum((d * base).sum() for d in dens) + 0.5 * lam * two


STEP = 2e-3


def second_order(energy, na, nb):
    return (energy(STEP, na, nb) - 2 * energy(0.0, na, nb)
            + energy(-STEP, na, nb)) / (2 * STEP**2)


def through_first(na, nb):
    slope = (exact_energy(STEP, na, nb) - exact_energy(-STEP, na, nb)) / (2 * STEP)
    return exact_energy(0.0, na, nb) + slope


signs = np.array([-1.0, -1.0, 1.0])
neutral_2 = second_order(exact_energy, 2, 2)
ion_shift = second_order(exact_energy, 2, 1) - neutral_2
anion_shift = second_order(exact_energy, 3, 2) - neutral_2
# finite-difference error is of order STEP**2 times a higher-order energy
TOL = 5e-5
assert abs(through_first(2, 2) - through_first(2, 1) - eps_m[1]) < TOL
assert abs(through_first(3, 2) - through_first(2, 2) - eps_m[2]) < TOL
assert abs(ion_shift - signs @ removal) < TOL
assert abs(anion_shift - signs @ attachment) < TOL
ion_relax = -second_order(relaxed_energy, 2, 1)
anion_relax = -second_order(relaxed_energy, 3, 2)
assert abs(ion_relax - removal[0]) < TOL
assert abs(anion_relax - attachment[0]) < TOL

# control: particle-hole symmetry removes any difference between the two cases
_, _, eps_s, c_s = chain([0.0] * SITES)
mirror_removal, mirror_attachment = chain_terms(eps_s, c_s)
assert np.allclose(mirror_removal, mirror_attachment, atol=1e-8)

print(f"Chain: hopping {HOP:.1f} eV, on-site repulsion {U:.1f} eV")
print("Chain site energies 0.0, 1.0, 0.5, -0.7 eV; terms R, G, L in eV")
print("  removal    R G L: " + " ".join(f"{x:.4f}" for x in removal))
print("  attachment R G L: " + " ".join(f"{x:.4f}" for x in attachment))
print(f"  ion shift: formula {signs @ removal:.4f}, diagonalization {ion_shift:.4f} eV")
print(f"  anion shift: formula {signs @ attachment:.4f}, "
      f"diagonalization {anion_shift:.4f} eV")
print(f"  R from orbital reoptimization: ion {ion_relax:.4f}, anion {anion_relax:.4f} eV")
print("Symmetric chain (equal sites), R G L in eV")
print("  removal    R G L: " + " ".join(f"{x:.4f}" for x in mirror_removal))
print("  attachment R G L: " + " ".join(f"{x:.4f}" for x in mirror_attachment))

# ---------- AlN molecule ----------
BOND = 1.8
basis = {}
for symbol, exponent in (("Al", 0.02), ("N", 0.06)):
    basis[symbol] = list(gto.basis.load("cc-pvdz", symbol)) + [
        [0, [exponent, 1.0]], [1, [exponent, 1.0]]]


def molecule(charge, spin):
    return gto.M(atom=f"Al 0 0 0; N 0 0 {BOND}", unit="Angstrom", basis=basis,
                 charge=charge, spin=spin, verbose=0)


def run_uhf(mol, dm=None):
    mf = scf.UHF(mol)
    mf.conv_tol, mf.max_cycle = 1e-10, 100
    mf.kernel(dm0=dm)
    return mf


mol = molecule(0, 2)
first = run_uhf(mol)
trials = [first]
n_beta = mol.nelec[1]
for down in (1, 2):
    for up in (0, 1):
        trial_occ = np.array(first.mo_occ)
        trial_occ[1, n_beta - down], trial_occ[1, n_beta + up] = 0, 1
        trials.append(run_uhf(mol, first.make_rdm1(first.mo_coeff, trial_occ)))
neutral = min((t for t in trials if t.converged), key=lambda t: t.e_tot)

n_orb = mol.nao_nr()
coef = np.hstack([neutral.mo_coeff[0], neutral.mo_coeff[1]])
eps = np.hstack([neutral.mo_energy[0], neutral.mo_energy[1]])
filled = np.hstack([neutral.mo_occ[0], neutral.mo_occ[1]]) > 0.5
spin = np.repeat([0, 1], n_orb)
occ, vir = np.where(filled)[0], np.where(~filled)[0]
occ, vir = occ[np.argsort(eps[occ])], vir[np.argsort(eps[vir])]
eri = mol.intor("int2e")
gap = eps[vir[0]] - eps[occ[-1]]
assert gap > 0

# every pair of the neutral is lost twice when each electron is removed in turn
ints, terms = {}, {}
for p in occ:
    ints[p] = couplings(p, coef, spin, eri)
    terms[p] = split_terms(p, ints[p], eps, occ, vir)
mp2 = mp.UMP2(neutral)
mp2.kernel()
lost_sum = sum(terms[p][2] for p in occ)
assert abs(lost_sum + 2 * mp2.e_corr) < 1e-5

near_occ = [p for p in occ if eps[occ[-1]] - eps[p] < 0.5 * gap]
near_vir = [p for p in vir if eps[p] - eps[vir[0]] < 0.5 * gap]
for p in near_vir:
    ints[p] = couplings(p, coef, spin, eri)
    terms[p] = split_terms(p, ints[p], eps, occ, vir)
for p in near_occ + near_vir:
    assert np.all(terms[p] > -1e-12)


def second_order_level(p):
    """Koopmans level plus the diagonal second-order shift."""
    shift = signs @ terms[p]
    return eps[p] - shift if filled[p] else eps[p] + shift


k = max(near_occ, key=second_order_level)
c = min(near_vir, key=second_order_level)
overlap = mol.intor("int1e_ovlp")
labels = mol.ao_labels(fmt=False)
on_n = np.array([lab[0] == 1 for lab in labels])
is_pi = np.array([lab[3] in ("x", "y", "xz", "yz") for lab in labels])


def character(p):
    pop = coef[:, p] * (overlap @ coef[:, p])
    return pop[on_n].sum(), pop[is_pi].sum()


def ccsd_t(mf):
    """UCCSD(T) total energy, six core orbitals frozen, occupied ones first."""
    order = [np.argsort(-o, kind="stable") for o in mf.mo_occ]
    mf.mo_coeff = np.array([mf.mo_coeff[s][:, order[s]] for s in (0, 1)])
    mf.mo_energy = np.array([mf.mo_energy[s][order[s]] for s in (0, 1)])
    mf.mo_occ = np.array([mf.mo_occ[s][order[s]] for s in (0, 1)])
    solver = cc.UCCSD(mf, frozen=6)
    solver.conv_tol, solver.conv_tol_normt, solver.max_cycle = 1e-6, 1e-4, 100
    ints_cc = solver.ao2mo()
    solver.kernel(eris=ints_cc)
    assert solver.converged
    return solver.e_tot + solver.ccsd_t(eris=ints_cc)


def charged(p):
    """Charged species: frozen-orbital energy and relaxed solution."""
    new_occ = np.array(neutral.mo_occ)
    s, index = divmod(int(p), n_orb)
    new_occ[s, index] = 1 - new_occ[s, index]
    na, nb = (int(round(x)) for x in new_occ.sum(axis=1))
    mol_q = molecule(20 - na - nb, na - nb)
    start = neutral.make_rdm1(neutral.mo_coeff, new_occ)
    for level_shift in (0.0, 0.3):
        mf = scf.UHF(mol_q)
        mf.conv_tol, mf.max_cycle, mf.level_shift = 1e-8, 150, level_shift
        frozen = mf.energy_tot(dm=start)
        mf = scf.addons.mom_occ(mf, neutral.mo_coeff, new_occ)
        mf.kernel(dm0=start)
        if mf.converged:
            break
    assert mf.converged
    return frozen, mf


frozen_ion, ion = charged(k)
frozen_anion, anion = charged(c)
assert abs(frozen_ion - neutral.e_tot + eps[k]) < 1e-5
assert abs(neutral.e_tot - frozen_anion + eps[c]) < 1e-5
assert ion.e_tot < frozen_ion and anion.e_tot < frozen_anion

s2 = [mf.spin_square()[0] for mf in (neutral, ion, anion)]
scf_ip, scf_ea = ion.e_tot - neutral.e_tot, neutral.e_tot - anion.e_tot
cc_neutral, cc_ion, cc_anion = ccsd_t(neutral), ccsd_t(ion), ccsd_t(anion)
cc_ip, cc_ea = cc_ion - cc_neutral, cc_neutral - cc_anion

print(f"AlN triplet: bond {BOND:.1f} angstrom, {n_orb} basis functions, "
      f"{len(vir)} virtual spin orbitals")
print(f"UHF gap {gap * EV:.3f} eV; <S^2> neutral {s2[0]:.3f}, "
      f"ion {s2[1]:.3f}, anion {s2[2]:.3f}")
print(f"Sum of L over occupied {lost_sum * EV:.4f} eV; "
      f"-2 E(MP2) {-2 * mp2.e_corr * EV:.4f} eV")
print("Levels near the gap: spin, energy, R, G, L (eV), N share, pi share")
for p in near_occ[-4:] + near_vir[:5]:
    share = character(p)
    kind = "occ" if filled[p] else "vir"
    mark = " <- k" if p == k else " <- c" if p == c else ""
    print(f"  {kind} {'ab'[spin[p]]} {eps[p] * EV:8.3f} "
          + " ".join(f"{x * EV:6.3f}" for x in terms[p])
          + f" {share[0]:5.2f} {share[1]:5.2f}{mark}")

for name, p, sign, scf_value, cc_value in (
        ("Ionization", k, 1.0, scf_ip, cc_ip),
        ("Attachment", c, -1.0, scf_ea, cc_ea)):
    r, g, lost = terms[p] * EV
    koopmans = -eps[p] * EV
    total = koopmans + sign * (lost - r - g)
    share = character(p)
    print(f"{name} energy, spin {'ab'[spin[p]]}, N share {share[0]:.2f}, "
          f"pi share {share[1]:.2f}")
    print(f"  Koopmans {koopmans:.3f} eV")
    print(f"  R {r:.3f}, G {g:.3f}, L {lost:.3f} eV")
    print(f"  change from R {-sign * r:+.3f}, from pairs {sign * (lost - g):+.3f} eV")
    print(f"  second-order total {total:.3f} eV")
    print(f"  Delta-UHF {scf_value * EV:.3f} eV, "
          f"full relaxation {abs(scf_value * EV - koopmans):.3f} eV")
    print(f"  Delta-UCCSD(T) {cc_value * EV:.3f} eV, "
          f"Koopmans minus this {koopmans - cc_value * EV:+.3f} eV")

print("Truncated virtual space: count, removal G L, attachment G L (eV)")
for count in (12, 30, len(vir)):
    kept = np.unique(np.append(vir[:count], c))
    part_k = split_terms(k, ints[k], eps, occ, kept) * EV
    part_c = split_terms(c, ints[c], eps, occ, kept) * EV
    print(f"  {len(kept):3d}  {part_k[1]:.3f} {part_k[2]:.3f}  "
          f"{part_c[1]:.3f} {part_c[2]:.3f}")

print("every check passed")
```

Running it gives:

```
Chain: hopping 2.5 eV, on-site repulsion 6.0 eV
Chain site energies 0.0, 1.0, 0.5, -0.7 eV; terms R, G, L in eV
  removal    R G L: 0.0382 0.0615 0.1534
  attachment R G L: 0.0265 0.0386 0.1661
  ion shift: formula 0.0537, diagonalization 0.0537 eV
  anion shift: formula 0.1010, diagonalization 0.1010 eV
  R from orbital reoptimization: ion 0.0382, anion 0.0265 eV
Symmetric chain (equal sites), R G L in eV
  removal    R G L: 0.0312 0.0489 0.1652
  attachment R G L: 0.0312 0.0489 0.1652
AlN triplet: bond 1.8 angstrom, 40 basis functions, 60 virtual spin orbitals
UHF gap 8.237 eV; <S^2> neutral 2.014, ion 3.805, anion 1.383
Sum of L over occupied 7.9535 eV; -2 E(MP2) 7.9535 eV
Levels near the gap: spin, energy, R, G, L (eV), N share, pi share
  occ a   -8.630  0.466  0.386  0.873  0.12  0.00
  occ b   -8.283  0.493  0.560  0.890  0.20  0.00 <- k
  vir b   -0.046  0.203  0.808  0.145  0.14  1.00 <- c
  vir b   -0.046  0.203  0.808  0.145  0.14  1.00
  vir a    0.588  0.085  0.319  0.142 -0.07  1.00
  vir a    0.588  0.085  0.319  0.142 -0.07  1.00
  vir a    1.222  0.019  0.178  0.025 -0.30  0.00
Ionization energy, spin b, N share 0.20, pi share 0.00
  Koopmans 8.283 eV
  R 0.493, G 0.560, L 0.890 eV
  change from R -0.493, from pairs +0.330 eV
  second-order total 8.120 eV
  Delta-UHF 7.540 eV, full relaxation 0.743 eV
  Delta-UCCSD(T) 8.250 eV, Koopmans minus this +0.033 eV
Attachment energy, spin b, N share 0.14, pi share 1.00
  Koopmans 0.046 eV
  R 0.203, G 0.808, L 0.145 eV
  change from R +0.203, from pairs +0.663 eV
  second-order total 0.912 eV
  Delta-UHF 0.412 eV, full relaxation 0.366 eV
  Delta-UCCSD(T) 1.733 eV, Koopmans minus this -1.687 eV
Truncated virtual space: count, removal G L, attachment G L (eV)
   12  0.096 0.105  0.026 0.068
   30  0.254 0.299  0.393 0.092
   60  0.560 0.890  0.808 0.145
every check passed
```
